Dear colleague,

In a diode laser with unequal facet reflectivities, the guided power varies along the cavity, and so does the gain it saturates. The five problems below derive the output power and the gain profile, then apply them to your 6 mm device with a 0.5 percent front facet.

**Conventions.** The back facet, with power reflectivity $R_1$, lies at $z=0$; the front facet, with $R_2$, lies at $z=L$. Both reflectivities lie between 0 and 1, and each facet transmits the fraction $1-R_i$. The guided powers $P_+(z)$ and $P_-(z)$ travel towards larger and smaller $z$. The modal gain $g(z)$ is the gain of guided power per unit length.

**Premises.** The laser is in steady state, at one wavelength, without internal loss. Current is injected uniformly, and every injected carrier enters the active layer. Carriers do not diffuse along $z$ over distances comparable with $L$, and they respond to $P_++P_-$, with the interference of the two waves averaged out.

## Problem 1: How does light saturate the gain?

The active layer has cross-section $A$, carrier density $N(z)$ and carrier lifetime $\tau$ without stimulated emission. Let $g=\Gamma a(N-N_{\rm tr})$, with confinement factor $\Gamma$, differential gain $a$ and transparency density $N_{\rm tr}$. Find $g$ at current $I$ and photon energy $h\nu$.

**Solution.** Per unit length, the two waves gain the power $g(P_++P_-)$, and each added photon removes one carrier. The carrier balance per unit volume is

$$\frac{I}{qAL}=\frac{N}{\tau}+\frac{g\,(P_++P_-)}{A\,h\nu}.$$

Multiply by $\Gamma a\tau$ and subtract $\Gamma aN_{\rm tr}$. The first term on the right becomes $g$, so

$$g(z)=\frac{g_0}{1+(P_++P_-)/P_s},$$

$$g_0=\Gamma a\left(\frac{\tau I}{qAL}-N_{\rm tr}\right),\qquad P_s=\frac{A\,h\nu}{\Gamma a\tau}.$$

Here $g_0$ is the unsaturated gain. At $P_++P_-=P_s$ the gain is half of $g_0$.

## Problem 2: What links the two waves?

Show that $P_+P_-$ is constant along the cavity, and express the facet powers through this constant.

**Solution.** The waves obey $dP_+/dz=gP_+$ and $dP_-/dz=-gP_-$. Therefore

$$\frac{d(P_+P_-)}{dz}=gP_+P_--gP_+P_-=0.$$

Write the constant as $\kappa^2P_s^2$ with $\kappa>0$, and set

$$P_+=\kappa P_s\,e^{u},\qquad P_-=\kappa P_s\,e^{-u}.$$

The equation for $P_+$ then becomes $du/dz=g$.

Reflection requires $P_+(0)=R_1P_-(0)$ and $P_-(L)=R_2P_+(L)$. With the mirror parameters $\theta_i=\ln(1/\sqrt{R_i})$, these conditions read

$$u(0)=-\theta_1,\qquad u(L)=\theta_2.$$

The power leaving the front facet is

$$P_{\rm out,2}=(1-R_2)P_+(L)=\kappa P_s\left(e^{\theta_2}-e^{-\theta_2}\right)=2\kappa P_s\sinh\theta_2.$$

In the same way, $P_{\rm out,1}=2\kappa P_s\sinh\theta_1$.

## Problem 3: How much power comes out?

Find $\kappa$, and from it the front output in terms of $g_0L$, $R_1$ and $R_2$.

**Solution.** Since $P_++P_-=2\kappa P_s\cosh u$, Problems 1 and 2 give

$$g_0\,dz=(1+2\kappa\cosh u)\,du.$$

Integrate from the back facet to the front:

$$g_0L=\theta_1+\theta_2+2\kappa(\sinh\theta_1+\sinh\theta_2).$$

A positive $\kappa$ requires $g_0L>\theta_1+\theta_2$, which is the threshold condition. Solving for $\kappa$ and inserting it into the front output gives

$$P_{\rm out,2}=P_s\,(g_0L-\theta_1-\theta_2)\,\frac{\sinh\theta_2}{\sinh\theta_1+\sinh\theta_2}.$$

To return to reflectivities, use $2\sinh\theta_i=(1-R_i)/\sqrt{R_i}$ and

$$\frac{1-R_1}{\sqrt{R_1}}+\frac{1-R_2}{\sqrt{R_2}}=\frac{(\sqrt{R_1}+\sqrt{R_2})(1-\sqrt{R_1R_2})}{\sqrt{R_1R_2}}.$$

The result is the Rigrod solution without internal loss:

$$\boxed{P_{\rm out,2}=P_s\,\frac{(1-R_2)\sqrt{R_1}\,\left(g_0L+\ln\sqrt{R_1R_2}\right)}{(\sqrt{R_1}+\sqrt{R_2})(1-\sqrt{R_1R_2})}}$$

Adding the two outputs cancels the sum of hyperbolic sines:

$$P_{\rm out,1}+P_{\rm out,2}=P_s(g_0L-\theta_1-\theta_2)=\frac{h\nu}{q}(I-I_{\rm th}).$$

The last form follows from the expressions for $g_0$ and $P_s$, with $I_{\rm th}$ the current at which $g_0L=\theta_1+\theta_2$. Under these premises, the uneven gain leaves the slope of total power against current at $h\nu/q$.

## Problem 4: Where is the hole, and what clamps?

Let $R_2<R_1$, so that $\theta_2>\theta_1$. Find where the gain is lowest, and how the profile changes as the current rises above threshold.

**Solution.** The total power $2\kappa P_s\cosh u$ grows with $|u|$, and $u$ runs from $-\theta_1$ to $\theta_2$. Its largest value therefore lies at the front facet, and the gain is lowest there. The gain is highest where $u=0$, which is where the two waves carry equal power.

Integrating $du/dz=g$ gives the mean gain:

$$\bar g=\frac{1}{L}\int_0^L g\,dz=\frac{\theta_1+\theta_2}{L}.$$

This does not depend on current, so the mean clamps above threshold. Local values need not. Eliminating $g_0$ at a point of given $u$ yields

$$gL=\frac{\theta_1+\theta_2+2\kappa(\sinh\theta_1+\sinh\theta_2)}{1+2\kappa\cosh u}.$$

Its derivative with respect to $\kappa$ at fixed $u$ has the sign of

$$D(u)=\sinh\theta_1+\sinh\theta_2-(\theta_1+\theta_2)\cosh u.$$

- **Front facet, $u=\theta_2$.** For $x>0$, $\sinh x<x\cosh x$. Hence $\sinh\theta_i<\theta_i\cosh\theta_2$ for both facets, and $D<0$. The front gain falls as the current rises.
- **Gain maximum, $u=0$.** For $x>0$, $\sinh x>x$, so $D>0$. The peak gain rises.

At threshold $\kappa=0$ and the gain is uniform. Above it, the ratio of back gain to front gain is

$$\frac{g(0)}{g(L)}=\frac{1+2\kappa\cosh\theta_2}{1+2\kappa\cosh\theta_1},$$

which increases with $\kappa$ towards $\cosh\theta_2/\cosh\theta_1$.

## Problem 5: What happens in the 6 mm laser?

Take $L=$ 6 mm, $R_2=$ 0.5 percent and a current of 10 A. Find the outputs and the gain profile for a model device with these assumed parameters:

| Assumed parameter | Value |
|---|---|
| Wavelength in vacuum | 940 nm |
| Back reflectivity $R_1$ | 95 percent |
| Active width | 0.1 mm |
| Active thickness | 10 nm |
| Confinement factor $\Gamma$ | 0.5 percent |
| Differential gain $a$ | 10⁻¹⁵ cm² |
| Carrier lifetime $\tau$ | 1 ns |
| Transparency density $N_{\rm tr}$ | 1.5 × 10¹⁸ cm⁻³ |

**Solution.** Problem 1 gives $P_s=$ 0.423 W and $g_0=$ 44.5 cm⁻¹, hence $g_0L=$ 26.7. The mirrors require $\theta_1+\theta_2=$ 2.67, so the model device is above its threshold current of 2.30 A. Problem 3 then gives $\kappa=$ 1.70 and the outputs

- front: 10.1 W;
- back: 0.0369 W.

For the profile, integrate the relation of Problem 3 from the back facet to $z$:

$$g_0z=u+\theta_1+2\kappa(\sinh u+\sinh\theta_1).$$

Solving for $u$ at each position gives both powers and the gain. The carrier density follows from $N=N_{\rm tr}+g/(\Gamma a)$.

| $z/L$ | $P_+$ (W) | $P_-$ (W) | $g$ (cm⁻¹) | $N$ (cm⁻³) |
|---|---|---|---|---|
| 0 | 0.701 | 0.738 | 10.1 | 3.52 × 10¹⁸ |
| 1/4 | 2.46 | 0.210 | 6.08 | 2.72 × 10¹⁸ |
| 1/2 | 4.89 | 0.106 | 3.47 | 2.19 × 10¹⁸ |
| 3/4 | 7.50 | 0.0690 | 2.36 | 1.97 × 10¹⁸ |
| 1 | 10.2 | 0.0509 | 1.77 | 1.85 × 10¹⁸ |

The mean gain is 4.46 cm⁻¹, the same as at threshold. The front gain has fallen below this value and the back gain has risen above it; their ratio is 5.72. More current would raise the ratio towards 7.10. The gain peaks 0.0254 mm from the back facet, where $u=0$.

For your measurements, the model makes a prediction about recombination without stimulated emission, whose local rate is $N/\tau$. Because $N$ is linear in $g$, the total of this rate over the cavity stays clamped above threshold. Its distribution does not: at 10 A, the rate at the back facet is 1.90 times the rate at the front.